# Counting diffusive particle-hole modes for spin and two silicon valleys: a program that tests the result

```python
"""Soft particle-hole modes of a disordered 2D electron gas with N flavours.

Result under test: flavour-blind disorder gives N^2 diffusive modes; a
flavour-symmetric interaction splits them into 1 singlet + (N^2-1) multiplet
modes: 1+3 for spin alone, 1+15 for spin and two degenerate valleys.
Symbols: tau = elastic time, v = Fermi velocity, D = v^2 tau/2, q = wave number,
H = flavour Hamiltonian, M = impurity vertex (Hermitian flavour matrix),
g = 1/tau_v = intervalley hopping rate, V and J = direct and exchange constants,
nu = density of states per flavour. Tests use tau = v = hbar = nu = 1.
Flavour matrices X are flattened by rows: A X B -> kron(A, B^T) vec(X).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import ai_zeros, airy

I2 = np.eye(2, dtype=complex)
PX = np.array([[0, 1], [1, 0]], dtype=complex)
PY = np.array([[0, -1j], [1j, 0]])
PZ = np.diag([1.0 + 0j, -1.0])
I4 = np.eye(4, dtype=complex)


def commutator(h):
    one = np.eye(len(h))
    return np.kron(h, one) - np.kron(one, h.T)


def nullity(a):
    return a.shape[1] - np.linalg.matrix_rank(a, tol=1e-8)


def relaxation(h, vertices):
    """Decay generator at q = 0 from H and a list of (rate, M)."""
    out = 1j * commutator(h)
    for w, m in vertices:
        c = commutator(m)
        out = out + 0.5 * w * c @ c
    return out


def kinetic(n_angle, q, h, vertices, field=None):
    """Angle-resolved matrix Boltzmann generator, isotropic scattering."""
    one = np.eye(len(h))
    theta = 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle
    mean = np.ones((n_angle, n_angle)) / n_angle
    drift = 1j * q * np.diag(np.cos(theta))
    local = 1j * commutator(h)
    gain = np.zeros_like(local)
    for w, m in vertices:
        m2 = m @ m
        local = local + 0.5 * w * (np.kron(m2, one) + np.kron(one, m2.T))
        gain = gain + w * np.kron(m, m.T)
    a = np.kron(drift, np.eye(len(h)**2)) + np.kron(np.eye(n_angle), local)
    a = a - np.kron(mean, gain)
    if field is not None:
        a = a + np.kron(drift @ mean, field)
    return a


def slow_rates(a):
    ev = np.linalg.eigvals(a)
    ev = ev[ev.real < 0.5]
    return ev[np.argsort(ev.real)]


# --- one ladder rung: Green-function quadrature against the closed form
u = 2 * np.pi * (np.arange(600) + 0.5) / 600 - np.pi
xi = 0.5 * np.tan(u / 2)
weight = 0.25 / np.cos(u / 2)**2 * (2 * np.pi / 600)
angles = 2 * np.pi * (np.arange(64) + 0.5) / 64
w0, q0 = 0.1, 0.4
green_r = 1 / (w0 - xi[:, None] - q0 * np.cos(angles) + 0.5j)
green_a = 1 / (-xi[:, None] - 0.5j)
rung = np.mean(np.sum(weight[:, None] * green_r * green_a, axis=0)) / (2 * np.pi)
assert abs(rung - 1 / np.sqrt((1 - 1j * w0)**2 + q0**2)) < 1e-9

# --- number of diffusive modes by diagonalization
mode_count = {}
for n in (2, 4):
    one = np.eye(n, dtype=complex)
    s = slow_rates(kinetic(16, 0.3, 0 * one, [(1.0, one)]))
    mode_count[n] = len(s)
    assert len(s) == n * n
    assert np.allclose(s, 1 - np.sqrt(1 - 0.3**2), atol=1e-8)

# --- intervalley scattering with random phase, cross terms included
hop = 0.02
phases = np.arange(4) * np.pi / 2
valley_n = [np.kron(I2, np.cos(p) * PX + np.sin(p) * PY) for p in phases]
mixed = [(0.25, np.sqrt(1 - hop) * I4 + np.sqrt(hop) * m) for m in valley_n]
s = slow_rates(kinetic(16, 0.3, 0 * I4, mixed))
gam = np.repeat([0, hop, 2 * hop], [4, 8, 4])
assert len(s) == 16
assert np.allclose(s, 1 - np.sqrt((1 - gam)**2 - 0.3**2), atol=1e-7)

# --- the same valley rates from averaged random unitary kicks
eps = 0.01
kick = np.zeros((4, 4), dtype=complex)
for p in 2 * np.pi * np.arange(8) / 8:
    uu = expm(-1j * eps * (np.cos(p) * PX + np.sin(p) * PY))
    kick += np.kron(uu, uu.conj()) / 8
kick_rates = np.sort((1 - np.linalg.eigvals(kick)).real) / eps**2
assert np.allclose(kick_rates, [0, 1, 1, 2], atol=1e-3)

# --- massless modes under symmetry breaking
spin_z, valley_x = np.kron(PZ, I2) / 2, np.kron(I2, PX) / 2
random_phase = [(0.25, m) for m in valley_n]
fixed_phase = [(1.0, 0.8 * I4 + 0.6 * np.kron(I2, PX))]
counts = {
    "no symmetry breaking": nullity(relaxation(0 * I4, [(1.0, I4)])),
    "Zeeman splitting only": nullity(relaxation(spin_z, [])),
    "valley splitting only": nullity(relaxation(valley_x, [])),
    "both, unequal": nullity(relaxation(spin_z + 0.37 * valley_x, [])),
    "both, equal": nullity(relaxation(spin_z + valley_x, [])),
    "intervalley, random phase": nullity(relaxation(0 * I4, random_phase)),
    "intervalley, fixed phase": nullity(relaxation(0 * I4, fixed_phase)),
}
assert list(counts.values()) == [16, 8, 8, 4, 6, 4, 8]

# --- number of independent invariant maps, hence of distinct eigenvalues
rng = np.random.default_rng(3)


def random_hermitian(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (a + a.conj().T) / 2


def invariant_maps(generators):
    return nullity(np.vstack([commutator(commutator(h)) for h in generators]))


maps_su2 = invariant_maps([random_hermitian(2) for _ in range(2)])
maps_su4 = invariant_maps([random_hermitian(4) for _ in range(2)])
separate = [np.kron(random_hermitian(2), I2) for _ in range(2)]
separate += [np.kron(I2, random_hermitian(2)) for _ in range(2)]
maps_separate = invariant_maps(separate)
assert (maps_su2, maps_su4, maps_separate) == (2, 2, 4)

# --- spin and valley content: S(S+1) + 10 V(V+1)
paulis = (PX, PY, PZ)
spin2 = sum(np.linalg.matrix_power(commutator(np.kron(p, I2) / 2), 2) for p in paulis)
vall2 = sum(np.linalg.matrix_power(commutator(np.kron(I2, p) / 2), 2) for p in paulis)
labels = np.rint(np.linalg.eigvalsh(spin2 + 10 * vall2)).astype(int)
content = [int(np.sum(labels == x)) for x in (0, 2, 20, 22)]
assert content == [1, 3, 3, 9]


# --- interaction: second derivatives of the Hartree-Fock energy
def hermitian_basis(n):
    out = []
    for a in range(n):
        for b in range(a, n):
            m = np.zeros((n, n), dtype=complex)
            if a == b:
                m[a, a] = 1
                out.append(m)
            else:
                m[a, b] = m[b, a] = 1 / np.sqrt(2)
                out.append(m)
                k = np.zeros((n, n), dtype=complex)
                k[a, b], k[b, a] = -1j / np.sqrt(2), 1j / np.sqrt(2)
                out.append(k)
    return out


def hf_energy(rho, direct, exchange):
    total = 0.0
    for a in range(len(rho)):
        for b in range(len(rho)):
            total += 0.5 * direct * (rho[a, a] * rho[b, b]).real
            total -= 0.5 * exchange * (rho[a, b] * rho[b, a]).real
    return total


v_test, j_test = 0.7, 0.25
for n in (2, 4):
    basis = hermitian_basis(n)
    rho0 = 0.5 * np.eye(n)
    e0 = hf_energy(rho0, v_test, j_test)
    single = [hf_energy(rho0 + b, v_test, j_test) for b in basis]
    hess = np.array([[hf_energy(rho0 + a + b, v_test, j_test) - single[i]
                      - single[j] + e0 for j, b in enumerate(basis)]
                     for i, a in enumerate(basis)])
    expected = np.array([-j_test] * (n * n - 1) + [n * v_test - j_test])
    assert np.allclose(np.linalg.eigvalsh(hess), expected, atol=1e-10)
    to_units = np.array([b.ravel() for b in basis]).T
    field = to_units @ hess @ to_units.conj().T
    one = np.eye(n, dtype=complex)
    s = slow_rates(kinetic(12, 0.02, 0 * one, [(1.0, one)], field))
    assert len(s) == n * n
    assert np.allclose(s, 0.02**2 / 2 * (1 + expected), rtol=2e-3, atol=1e-9)

# --- strong direct interaction: overdamped charge, then charge oscillation
one1 = np.eye(1, dtype=complex)
for strength in (4000.0, 20000.0):
    ev = np.linalg.eigvals(kinetic(16, 0.01, 0 * one1, [(1.0, one1)],
                                   np.array([[strength]])))
    root = (1 - np.sqrt(1 - 4 * 0.01**2 / 2 * (1 + strength) + 0j)) / 2
    assert np.min(abs(ev - root)) < 1e-3

# --- Rashba spin relaxation: rates 0, W^2/2, W^2/2, W^2 (W = precession)
prec = 0.05
th = 2 * np.pi * (np.arange(16) + 0.5) / 16
rashba = kinetic(16, 0.0, 0 * I2, [(1.0, I2)])
rashba = rashba + 0.5j * prec * (np.kron(np.diag(-np.sin(th)), commutator(PX))
                                 + np.kron(np.diag(np.cos(th)), commutator(PY)))
assert np.allclose(slow_rates(rashba), prec**2 * np.array([0, .5, .5, 1]), atol=3e-5)


# --- K(t) = Tr exp(-L t), a continuous mode count while precession phases are small
def count_trace(t, zeeman, split, g):
    vertices = [(g / 4, m) for m in valley_n]
    gen = relaxation(zeeman * spin_z + split * valley_x, vertices)
    return np.trace(expm(-gen * t)).real


def count_formula(t, zeeman, split, g):
    beat = np.cos(np.sqrt(split**2 - g**2 / 4 + 0j) * t).real
    valley = 1 + np.exp(-g * t) + 2 * np.exp(-1.5 * g * t) * beat
    return (2 + 2 * np.cos(zeeman * t)) * valley


for args in ((0.7, 0.9, 1.3, 0.4), (1.9, 0.0, 0.2, 1.1), (3.0, 0.5, 0.6, 0.3)):
    assert abs(count_trace(*args) - count_formula(*args)) < 1e-9

# ================= worked example: (100) silicon inversion layer ===========
# rough typical inputs
density_cm2, mobility, mass, mass_z = 3e11, 1.5e4, 0.19, 0.916
split_mev, tau_v, b_field = 0.05, 30.0, 1.0
eps_si, eps_ox, depletion_cm2 = 11.7, 3.9, 1e11
lattice_nm, valley_pos, rashba_ev_nm = 0.543, 0.85, 5e-6
flavours = 4
hbar = sc.hbar / sc.e * 1e12                        # eV ps
kb = sc.k / sc.e                                    # eV/K
h2m = sc.hbar**2 / (sc.m_e * sc.e) * 1e18           # eV nm^2
coul = sc.e / sc.epsilon_0 * 1e9                    # e^2/eps0, eV nm
n2d = density_cm2 * 1e-14                           # nm^-2
tau = mass * sc.m_e * mobility * 1e-4 / sc.e * 1e12
kf = np.sqrt(4 * np.pi * n2d / flavours)
fermi = h2m * kf**2 / (2 * mass)
vf = h2m * kf / mass / hbar
diff = vf**2 * tau / 2
nu = mass / (2 * np.pi * h2m)
zeeman = 2 * sc.physical_constants["Bohr magneton in eV/T"][0] * b_field
eps_mean = (eps_si + eps_ox) / 2
v_coul = coul / (2 * eps_mean)
q_screen = flavours * nu * v_coul
nu_j = nu * quad(lambda x: v_coul / (2 * kf * np.sin(x / 2) + q_screen),
                 0, np.pi)[0] / np.pi
q_thermal = np.sqrt(kb * 1.0 / hbar / diff)
singlet_factor = 1 + q_screen / q_thermal - nu_j
# overdamped charge, gate screening left out: 4 tau D (q^2 (1-nu J) + q q_screen) < 1
b_lin, a_quad = q_screen, 1 - nu_j
q_over = (-b_lin + np.sqrt(b_lin**2 + a_quad / (tau * diff))) / (2 * a_quad)
# triangular well for subbands and layer width
force = coul * (depletion_cm2 * 1e-14 + n2d / 2) / eps_si   # eV/nm
zeros = -ai_zeros(2)[0]
length = (h2m / (2 * mass_z * force))**(1 / 3)
length4 = (h2m / (2 * mass * force))**(1 / 3)
gap_sub = force * length * (zeros[1] - zeros[0])
gap_four = force * zeros[0] * (length4 - length)
norm = quad(lambda x: airy(x - zeros[0])[0]**2, 0, 15)[0]
chi4 = quad(lambda x: airy(x - zeros[0])[0]**4, 0, 15)[0] / norm**2 / length
q_valley = 2 * (1 - valley_pos) * 2 * np.pi / lattice_nm
nu_intervalley = nu * coul / eps_si / q_valley**2 * chi4
spin_rate = (2 * rashba_ev_nm * kf / hbar)**2 * tau

print(f"modes, spin and one valley: {mode_count[2]} = 1 + {mode_count[2]-1}")
print(f"modes, spin and two valleys: {mode_count[4]} = 1 + {mode_count[4]-1}")
print("content (S,V) = (0,0),(1,0),(0,1),(1,1):", content)
print("invariant maps SU(2), SU(4), spin x valley:", maps_su2, maps_su4, maps_separate)
for name, value in counts.items():
    print(f"massless modes, {name}: {value}")
print(f"inputs: density {density_cm2:.1e} cm^-2, mobility {mobility:.0f} cm2/Vs")
print(f"inputs: in-plane mass {mass} m_e, normal mass {mass_z} m_e")
print(f"inputs: valley splitting {split_mev} meV, tau_v {tau_v} ps, field {b_field} T")
print(f"inputs: permittivity Si {eps_si}, oxide {eps_ox}, depletion {depletion_cm2:.0e} cm^-2")
print(f"inputs: lattice {lattice_nm} nm, valley at {valley_pos} x 2pi/a")
print(f"inputs: Rashba constant {rashba_ev_nm:.0e} eV nm")
print(f"elastic time tau: {tau:.3f} ps")
print(f"Fermi wave number: {kf:.4f} nm^-1")
print(f"Fermi energy: {fermi*1e3:.3f} meV = {fermi/kb:.1f} K")
print(f"Fermi velocity: {vf:.2f} nm/ps")
print(f"k_F l: {kf*vf*tau:.2f}")
print(f"diffusion constant D: {diff*1e-2:.2f} cm2/s")
print(f"hbar/(k tau), twice the limit for a diffusive pole at thermal q: {hbar/tau/kb:.2f} K")
print(f"valley splitting / k: {split_mev*1e-3/kb:.3f} K")
print(f"hbar/(k tau_v): {hbar/tau_v/kb:.3f} K")
print(f"Zeeman energy / k at {b_field} T: {zeeman/kb:.3f} K")
for temp, field_on in ((2.0, 0), (1.0, 0), (0.3, 0), (0.1, 0), (2.0, 1)):
    t = hbar / (kb * temp)
    args = (t, field_on * zeeman / hbar, split_mev * 1e-3 / hbar, 1 / tau_v)
    k_modes = count_trace(*args)
    assert abs(k_modes - count_formula(*args)) < 1e-8
    print(f"K at {temp} K, {field_on*b_field:.0f} T: t = {t:.2f} ps, K = {k_modes:.2f}")
print(f"density of states per flavour nu: {nu:.4f} eV^-1 nm^-2")
print(f"screening wave number: {q_screen:.3f} nm^-1")
print(f"nu J, lowest-order screened exchange: {nu_j:.4f}")
print(f"multiplet diffusion constant D(1-nu J): {diff*(1-nu_j)*1e-2:.2f} cm2/s")
print(f"thermal wave number at 1 K: {q_thermal:.5f} nm^-1")
print(f"singlet factor 1+N nu V-nu J there, without a gate: {singlet_factor:.1f}")
print(f"singlet D q^2 factor tau there: {diff*q_thermal**2*singlet_factor*tau:.1f}")
print(f"without a gate, charge overdamped only below q: {q_over:.2e} nm^-1")
print(f"r_s (two valleys): {mass*coul/(4*np.pi*eps_mean*h2m)/np.sqrt(np.pi*n2d):.2f}")
print(f"kT/E_F at 1 K: {kb/fermi:.4f}; kT tau/hbar at 1 K: {kb*tau/hbar:.3f}")
print(f"next subband above lowest, triangular-well estimate: {gap_sub*1e3:.1f} meV")
print(f"fourfold valleys above lowest, triangular-well estimate: {gap_four*1e3:.1f} meV")
print(f"nu x intervalley Coulomb, upper estimate: {nu_intervalley:.4f}")
print(f"fastest Rashba spin relaxation time: {1/spin_rate*1e-3:.0f} ns")
print("tests ok")
```

It prints:

```
modes, spin and one valley: 4 = 1 + 3
modes, spin and two valleys: 16 = 1 + 15
content (S,V) = (0,0),(1,0),(0,1),(1,1): [1, 3, 3, 9]
invariant maps SU(2), SU(4), spin x valley: 2 2 4
massless modes, no symmetry breaking: 16
massless modes, Zeeman splitting only: 8
massless modes, valley splitting only: 8
massless modes, both, unequal: 4
massless modes, both, equal: 6
massless modes, intervalley, random phase: 4
massless modes, intervalley, fixed phase: 8
inputs: density 3.0e+11 cm^-2, mobility 15000 cm2/Vs
inputs: in-plane mass 0.19 m_e, normal mass 0.916 m_e
inputs: valley splitting 0.05 meV, tau_v 30.0 ps, field 1.0 T
inputs: permittivity Si 11.7, oxide 3.9, depletion 1e+11 cm^-2
inputs: lattice 0.543 nm, valley at 0.85 x 2pi/a
inputs: Rashba constant 5e-06 eV nm
elastic time tau: 1.620 ps
Fermi wave number: 0.0971 nm^-1
Fermi energy: 1.890 meV = 21.9 K
Fermi velocity: 59.15 nm/ps
k_F l: 9.31
diffusion constant D: 28.35 cm2/s
hbar/(k tau), twice the limit for a diffusive pole at thermal q: 4.71 K
valley splitting / k: 0.580 K
hbar/(k tau_v): 0.255 K
Zeeman energy / k at 1.0 T: 1.343 K
K at 2.0 K, 0 T: t = 3.82 ps, K = 13.87
K at 1.0 K, 0 T: t = 7.64 ps, K = 11.71
K at 0.3 K, 0 T: t = 25.46 ps, K = 5.02
K at 0.1 K, 0 T: t = 76.38 ps, K = 4.46
K at 2.0 K, 1 T: t = 3.82 ps, K = 12.36
density of states per flavour nu: 0.3968 eV^-1 nm^-2
screening wave number: 1.841 nm^-1
nu J, lowest-order screened exchange: 0.2345
multiplet diffusion constant D(1-nu J): 21.70 cm2/s
thermal wave number at 1 K: 0.00680 nm^-1
singlet factor 1+N nu V-nu J there, without a gate: 271.7
singlet D q^2 factor tau there: 57.6
without a gate, charge overdamped only below q: 2.96e-05 nm^-1
r_s (two valleys): 4.74
kT/E_F at 1 K: 0.0456; kT tau/hbar at 1 K: 0.212
next subband above lowest, triangular-well estimate: 14.9 meV
fourfold valleys above lowest, triangular-well estimate: 13.8 meV
nu x intervalley Coulomb, upper estimate: 0.0096
fastest Rashba spin relaxation time: 284 ns
tests ok
```
